# Missed Attraction Between Distant Dipoles in a Strictly Local Potential: a program that tests the result

```python
"""Interaction missed by a strictly local potential for two distant dipoles.

Result under test: U = -2 mu^2/(4 pi eps0 r^3) for head-to-tail point dipoles,
all of it missed when no atom pair or bridging atom connects the molecules.
mu: dipole moment; r: separation; cutoff: neighbour radius of the potential;
a = mu^2/(4 pi eps0 r^3); alpha: polarizability volume; kT: thermal energy.
Lengths are in angstrom and energies in kJ/mol unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp

ANG = const.angstrom
DEBYE = 1e-21 / const.c
COULOMB = 1 / (4 * np.pi * const.epsilon_0)
J_TO_KJMOL = const.N_A / 1000
HARTREE = const.physical_constants["Hartree energy"][0] * J_TO_KJMOL
BOHR = const.physical_constants["Bohr radius"][0] / ANG
MEV = const.e * 1e-3 * J_TO_KJMOL

mu_debye, r, cutoff = 2.0, 8.0, 6.0
temperature, pressure_torr = 473.0, 1.0
axis = np.array([0.0, 0.0, 1.0])
side = np.array([1.0, 0.0, 0.0])


def dipole_scale(moment_debye, distance):
    return (COULOMB * (moment_debye * DEBYE)**2
            / (distance * ANG)**3 * J_TO_KJMOL)


def charge_energy(u1, u2, length, distance=r):
    """Coulomb sum between two pairs of opposite charges."""
    charge = mu_debye * DEBYE / (length * ANG)
    total = 0.0
    for s1 in (1, -1):
        for s2 in (1, -1):
            gap = distance * axis + 0.5 * length * (s2 * u2 - s1 * u1)
            total += s1 * s2 / (np.linalg.norm(gap) * ANG)
    return COULOMB * charge**2 * total * J_TO_KJMOL


a = dipole_scale(mu_debye, r)
U = -2 * a
point_sum = charge_energy(axis, axis, 0.01)
assert abs(point_sum / U - 1) < 1e-5
finite_sum = charge_energy(axis, axis, 1.0)
assert abs(finite_sum / (U / (1 - 1 / r**2)) - 1) < 1e-10

# Random directions test the orientation law and its lowest value.
rng = np.random.default_rng(4)
for _ in range(1000):
    u1, u2 = rng.normal(size=(2, 3))
    u1 /= np.linalg.norm(u1)
    u2 /= np.linalg.norm(u2)
    direct = charge_energy(u1, u2, 0.01)
    law = a * (u1 @ u2 - 3 * (u1 @ axis) * (u2 @ axis))
    assert abs(direct - law) < 1e-4 * a
    assert direct >= point_sum - 1e-8
antiparallel = charge_energy(side, -side, 0.01)
parallel = charge_energy(side, side, 0.01)

step = 0.01
force = -(charge_energy(axis, axis, 0.01, r + step)
          - charge_energy(axis, axis, 0.01, r - step)) / (2 * step)
assert abs(force / (3 * U / r) - 1) < 1e-4
at_cutoff = -2 * dipole_scale(mu_debye, cutoff)


# A nonlinear model with neighbour sums; one layer is strictly local.
def local_energy(positions, layers):
    distance = np.linalg.norm(positions[:, None] - positions[None], axis=2)
    weight = np.where(distance < cutoff,
                      0.5 * (1 + np.cos(np.pi * distance / cutoff)), 0)
    weight = weight * (1 - np.eye(len(positions)))
    feature = np.ones(len(positions))
    for _ in range(layers):
        feature = np.tanh(0.3 * feature + weight @ feature)
    return np.sum(feature**2)


def coupling(first, second, others, layers):
    return (local_energy(np.vstack((first, second, others)), layers)
            - local_energy(np.vstack((first, others)), layers)
            - local_energy(np.vstack((second, others)), layers)
            + local_energy(others, layers))


water = np.array([[0, 0, 0], [0.757, 0, 0.587], [-0.757, 0, 0.587]])
shifted = water + r * axis
nearest = np.min(np.linalg.norm(water[:, None] - shifted[None], axis=2))
empty = np.empty((0, 3))
gap_local = coupling(water, shifted, empty, 1)
gap_message = coupling(water, shifted, empty, 4)
near_local = coupling(water, water + 5 * axis, empty, 1)
bridge_local = coupling(water, shifted, np.array([4 * axis]), 1)
chain = np.array([4 * axis, 8 * axis])
chain_local = coupling(np.zeros((1, 3)), np.array([12 * axis]), chain, 1)
chain_message = coupling(np.zeros((1, 3)), np.array([12 * axis]), chain, 2)
assert nearest > cutoff
assert max(abs(gap_local), abs(gap_message), abs(chain_local)) < 1e-12
assert min(abs(near_local), abs(bridge_local), abs(chain_message)) > 1e-6

# Boltzmann average over all directions by direct quadrature.
kT = const.k * temperature * J_TO_KJMOL
nodes, weights = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * np.arange(24) / 24
c1, c2, angle = np.meshgrid(nodes, nodes, phi, indexing="ij")
energy = a * (np.sqrt((1 - c1**2) * (1 - c2**2)) * np.cos(angle)
              - 2 * c1 * c2)
boltzmann = weights[:, None, None] * weights[None, :, None] * np.exp(-energy / kT)
thermal = np.sum(boltzmann * energy) / np.sum(boltzmann)
keesom = -2 * a**2 / (3 * kT)
assert abs(thermal / keesom - 1) < 0.02  # next term is of order (a/kT)^2
pressure = pressure_torr * const.torr
spacing_nm = (const.k * temperature / pressure)**(1 / 3) * 1e9


# Molecular calculations, with ghost functions where requested.
def run_hf(real, ghost=None, field=0.0):
    atoms = [(s, tuple(x)) for s, x in zip("OHH" * (len(real) // 3), real)]
    if ghost is not None:
        atoms += [("ghost-" + s, tuple(x)) for s, x in zip("OHH", ghost)]
    mol = gto.M(atom=atoms, basis="aug-cc-pvdz", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    if field:
        core = mf.get_hcore() + field * mol.intor("int1e_r")[2]
        mf.get_hcore = lambda *args: core
    mf.kernel()
    assert mf.converged
    return mf


single = run_hf(water)
mu_hf = single.dip_moment(unit="Debye", verbose=0)[2]
field = 0.002
plus = run_hf(water, field=field).dip_moment(unit="AU", verbose=0)[2]
minus = run_hf(water, field=-field).dip_moment(unit="AU", verbose=0)[2]
alpha = (plus - minus) / (2 * field) * BOHR**3
ionization = -single.mo_energy[4] * HARTREE
pair = run_hf(np.vstack((water, shifted)))
left = run_hf(water, shifted)
right = run_hf(shifted, water)
hf8 = (pair.e_tot - left.e_tot - right.e_tot) * HARTREE
corr = [mp.MP2(mf).run().e_corr for mf in (pair, left, right)]
mp8 = hf8 + (corr[0] - corr[1] - corr[2]) * HARTREE
far = run_hf(np.vstack((water, water + 16 * axis)))
hf16 = (far.e_tot - 2 * single.e_tot) * HARTREE
point8 = -2 * dipole_scale(mu_hf, 8)
point16 = -2 * dipole_scale(mu_hf, 16)
# Higher multipoles and polarization permit several percent at 8 angstrom.
assert abs(hf8 / point8 - 1) < 0.10
assert abs(hf16 / point16 - 1) < 0.03
assert abs(mu_hf - mu_debye) < 0.1
assert -1.1 < mp8 < -0.7

# Stationary induced moments, in units of the permanent moment.
coupling_matrix = np.array([[1 / alpha, -2 / r**3], [-2 / r**3, 1 / alpha]])
induced = np.linalg.solve(coupling_matrix, np.full(2, 2 / r**3))
reduced = (-2 * np.prod(1 + induced) / r**3
           + np.sum(induced**2) / (2 * alpha))
polarized = a * r**3 * reduced
assert abs(polarized / (U / (1 - 2 * alpha / r**3)) - 1) < 1e-10
induction = polarized - U

# Zero-point shift of coupled isotropic oscillators against London's law.
tensor = np.diag([1.0, 1.0, -2.0]) * alpha / r**3
matrix = np.block([[np.eye(3), tensor], [tensor, np.eye(3)]])
zero_point = 0.5 * ionization * np.sum(np.sqrt(np.linalg.eigvalsh(matrix)) - 1)
london = -0.75 * ionization * alpha**2 / r**6
assert abs(zero_point / london - 1) < 1e-3

print(f"Model dipole moment: {mu_debye:.2f} D")
print(f"Model separation: {r:.2f} angstrom")
print(f"Potential cutoff: {cutoff:.2f} angstrom")
print(f"Dipole moment in SI: {mu_debye * DEBYE:.4e} C m")
print(f"Energy scale a: {a:.4f} kJ/mol")
print(f"Missed head-to-tail interaction: {U:.4f} kJ/mol")
print(f"Same interaction: {U / MEV:.3f} meV")
print(f"Four-charge sum, length 0.01 angstrom: {point_sum:.4f} kJ/mol")
print(f"Four-charge sum, length 1 angstrom: {finite_sum:.4f} kJ/mol")
print(f"Side-by-side antiparallel: {antiparallel:.4f} kJ/mol")
print(f"Side-by-side parallel: {parallel:.4f} kJ/mol")
print(f"Missing radial force: {force / MEV:.3f} meV/angstrom")
print(f"Head-to-tail energy at cutoff distance: {at_cutoff:.4f} kJ/mol")
print(f"Nearest atoms of water pair: {nearest:.3f} angstrom")
print(f"Local coupling across empty gap: {gap_local:.2e} (model units)")
print(f"Four-layer coupling across gap: {gap_message:.2e} (model units)")
print(f"Local coupling at 5 angstrom: {near_local:.2e} (model units)")
print(f"Local coupling with bridge atom: {bridge_local:.2e} (model units)")
print(f"One-layer coupling along chain: {chain_local:.2e} (model units)")
print(f"Two-layer coupling along chain: {chain_message:.2e} (model units)")
print(f"Rough process temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.4f} kJ/mol")
print(f"Attraction divided by kT: {-U / kT:.4f} (no unit)")
print(f"Thermal mean by quadrature: {thermal:.5f} kJ/mol")
print(f"Thermal mean by leading law: {keesom:.5f} kJ/mol")
print(f"Rough process pressure: {pressure_torr:.1f} Torr")
print(f"Mean gas spacing: {spacing_nm:.2f} nm")
print(f"HF water dipole: {mu_hf:.4f} D")
print(f"HF axial polarizability volume: {alpha:.4f} angstrom^3")
print(f"HF orbital ionization energy: {ionization / MEV / 1000:.3f} eV")
print(f"Extra energy from polarization: {induction:.5f} kJ/mol")
print(f"Rough dispersion energy: {london:.5f} kJ/mol")
print(f"HF water-pair interaction at 8 angstrom: {hf8:.4f} kJ/mol")
print(f"Point law with HF dipole at 8 angstrom: {point8:.4f} kJ/mol")
print(f"HF/point ratio at 8 angstrom: {hf8 / point8:.4f} (no unit)")
print(f"HF water-pair interaction at 16 angstrom: {hf16:.5f} kJ/mol")
print(f"Point law with HF dipole at 16 angstrom: {point16:.5f} kJ/mol")
print(f"HF/point ratio at 16 angstrom: {hf16 / point16:.4f} (no unit)")
print(f"MP2 water-pair interaction at 8 angstrom: {mp8:.4f} kJ/mol")
print("verified")
```

Printed output:

```
Model dipole moment: 2.00 D
Model separation: 8.00 angstrom
Potential cutoff: 6.00 angstrom
Dipole moment in SI: 6.6713e-30 C m
Energy scale a: 0.4705 kJ/mol
Missed head-to-tail interaction: -0.9410 kJ/mol
Same interaction: -9.752 meV
Four-charge sum, length 0.01 angstrom: -0.9410 kJ/mol
Four-charge sum, length 1 angstrom: -0.9559 kJ/mol
Side-by-side antiparallel: -0.4705 kJ/mol
Side-by-side parallel: 0.4705 kJ/mol
Missing radial force: -3.657 meV/angstrom
Head-to-tail energy at cutoff distance: -2.2304 kJ/mol
Nearest atoms of water pair: 7.452 angstrom
Local coupling across empty gap: 0.00e+00 (model units)
Four-layer coupling across gap: 0.00e+00 (model units)
Local coupling at 5 angstrom: 1.05e-01 (model units)
Local coupling with bridge atom: -1.95e-01 (model units)
One-layer coupling along chain: 1.11e-16 (model units)
Two-layer coupling along chain: 1.48e-02 (model units)
Rough process temperature: 473 K
Thermal energy kT: 3.9327 kJ/mol
Attraction divided by kT: 0.2393 (no unit)
Thermal mean by quadrature: -0.03747 kJ/mol
Thermal mean by leading law: -0.03752 kJ/mol
Rough process pressure: 1.0 Torr
Mean gas spacing: 36.59 nm
HF water dipole: 2.0007 D
HF axial polarizability volume: 1.1943 angstrom^3
HF orbital ionization energy: 13.862 eV
Extra energy from polarization: -0.00441 kJ/mol
Rough dispersion energy: -0.00546 kJ/mol
HF water-pair interaction at 8 angstrom: -0.8914 kJ/mol
Point law with HF dipole at 8 angstrom: -0.9417 kJ/mol
HF/point ratio at 8 angstrom: 0.9466 (no unit)
HF water-pair interaction at 16 angstrom: -0.11605 kJ/mol
Point law with HF dipole at 16 angstrom: -0.11771 kJ/mol
HF/point ratio at 16 angstrom: 0.9859 (no unit)
MP2 water-pair interaction at 8 angstrom: -0.7801 kJ/mol
verified
```
